# Exact pressure of a one-dimensional gas of charged sheets: a program that tests the result

```python
"""Exact pressure of a one-dimensional gas of charged sheets.

Result under test: beta*F = -(u/4) a_0(4 z/u), with a_0 the lowest Mathieu
characteristic value.
  u    : beta q^2/(2 eps A), field energy per length of one field unit (1/length)
  z    : fugacity of each species (1/length);  F : force on an end wall
  m    : integer field in a gap, in units of the jump across one sheet
  n    : total number of sheets per length;  xi : field leakage length
Lengths are in nm in the worked example (an ion in a water-filled pore).
"""
import itertools
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal, expm
from scipy.optimize import brentq
from scipy.special import i0, i1, k0, k1, k0e, k1e, mathieu_a, mathieu_b


def force_mathieu(u, z):
    """beta*F from the lowest Mathieu characteristic value."""
    return -0.25 * u * float(mathieu_a(0, 4 * z / u))


def transfer_matrix(u, z, shift=0.0, m_max=30):
    """Generator of the gas in the basis of integer fields."""
    m = np.arange(-m_max, m_max + 1)
    hop = np.eye(len(m), k=1) + np.eye(len(m), k=-1)
    return np.diag(-u * (m + shift) ** 2) + z * hop, hop, m


def top_state(u, z, shift=0.0):
    matrix, hop, m = transfer_matrix(u, z, shift)
    values, vectors = eigh(matrix)
    return values[-1], vectors[:, -1]


def density(u, z):
    """Total density as an expectation value in the top state."""
    _, psi = top_state(u, z)
    hop = transfer_matrix(u, z)[1]
    return z * psi @ hop @ psi


def partition(u, z, length):
    matrix, _, m = transfer_matrix(u, z)
    centre = len(m) // 2
    return expm(length * matrix)[centre, centre]


def configuration_sum(u, z, length, n_max):
    """Grand partition sum from pair energies, by Gauss quadrature."""
    nodes, weights = np.polynomial.legendre.leggauss(7)
    nodes, weights = (nodes + 1) / 2, weights / 2
    total = 1.0
    for count in range(2, n_max + 1, 2):
        t = np.array(np.meshgrid(*[nodes] * count, indexing="ij"))
        t = t.reshape(count, -1)
        w = np.array(np.meshgrid(*[weights] * count, indexing="ij"))
        measure = w.reshape(count, -1).prod(axis=0)
        upper, x = np.full(t.shape[1], length), []
        for row in t:                     # ordered positions, right to left
            measure = measure * upper
            upper = upper * row
            x.append(upper)
        for signs in itertools.product((1, -1), repeat=count):
            if sum(signs) == 0:
                energy = np.zeros(t.shape[1])
                for i in range(count):
                    for j in range(i):
                        energy -= u * signs[i] * signs[j] * np.abs(x[i] - x[j])
                total += z ** count * np.sum(measure * np.exp(-energy))
    return total


def force_leaky(u, z, xi, points=6001):
    """beta*F when the pair interaction is u*xi*exp(-|x|/xi)."""
    phi = np.linspace(-12, 12, points) * math.sqrt(u * xi)
    h = phi[1] - phi[0]
    diagonal = 2 * u / h**2 + phi**2 / (4 * u * xi**2) - 2 * z * np.cos(phi)
    off = np.full(points - 1, -u / h**2)
    ground = eigh_tridiagonal(diagonal, off, eigvals_only=True,
                              select="i", select_range=(0, 0))[0]
    return 1 / (2 * xi) - ground


# ---- worked example: inputs
temperature, radius = 300.0, 1.0              # K, nm
eps_water, eps_wall = 78.0, 3.0
activity = 0.5                                # mol/L
core = 0.5                                    # nm, ion contact distance
area = math.pi * radius**2                    # nm^2
kT = sc.k * temperature                       # J


def bjerrum_length(eps):
    return sc.e**2 / (4 * math.pi * sc.epsilon_0 * eps * kT) * 1e9


def line_fugacity(mol_per_litre):
    return mol_per_litre * 1e3 * sc.N_A * 1e-27 * area


l_b = bjerrum_length(eps_water)
u = sc.e**2 / (2 * sc.epsilon_0 * eps_water * area * 1e-18 * kT) * 1e-9
z = line_fugacity(activity)
Q = 4 * z / u
a0 = float(mathieu_a(0, Q))
bF = force_mathieu(u, z)
n = density(u, z)

# ---- test: partition sum from pair energies against the transfer operator
tu, tz, tl = 1.5, 0.4, 1.0
direct = configuration_sum(tu, tz, tl, 6)
operator = partition(tu, tz, tl)
omitted = sum((tz * tl)**k / math.factorial(k // 2)**2 for k in range(8, 30, 2))
assert -1e-8 < operator - direct < omitted    # rest: eight or more sheets

# ---- test: Mathieu value against diagonalization and the gap Laplace pole


def pole_condition(p):
    tail = 0.0
    for m in range(40, 1, -1):
        tail = z**2 / (p + u * m**2 - tail)
    return p - 2 * z**2 / (p + u - tail)


pole = brentq(pole_condition, 1e-9, 2 * z, xtol=1e-13)
top, psi = top_state(u, z)
assert abs(top - bF) < 1e-8 and abs(pole - bF) < 1e-8

# ---- test: long-system form, wall term and contact theorem
long_l, step = 10.0, 1e-4
c0_squared = psi[len(psi) // 2]**2
assert abs(math.log(partition(u, z, long_l))
           - bF * long_l - math.log(c0_squared)) < 1e-7
matrix, hop, m = transfer_matrix(u, z)
mid = len(m) // 2
short_l = 1.3
contact = z * (hop @ expm(short_l * matrix))[mid, mid] / partition(u, z, short_l)
slope = (math.log(partition(u, z, short_l + step))
         - math.log(partition(u, z, short_l - step))) / (2 * step)
assert abs(contact - slope) < 1e-6
contact_long = z * (psi[mid + 1] + psi[mid - 1]) / psi[mid]
assert abs(contact_long - bF) < 1e-8

# ---- test: density, dilute and dense limits
n_slope = z * (force_mathieu(u, z + step) - force_mathieu(u, z - step)) / (2 * step)
assert abs(n_slope - n) < 1e-6
small = 0.05
dilute_rest = top_state(1.0, small)[0] - 2 * small**2
assert abs(dilute_rest / (-3.5 * small**4) - 1) < 0.05
assert abs(top_state(1.0, 0.01)[0] / density(1.0, 0.01) - 0.5) < 1e-3
big = 50.0
dense_rest = top_state(1.0, big)[0] - (2 * big - math.sqrt(big) + 1 / 16)
assert abs(dense_rest / (1 / (256 * math.sqrt(big))) - 1) < 0.05
n_big = density(1.0, big)
dh_gap = top_state(1.0, big)[0] - (n_big - math.sqrt(2 * n_big) / 4)
assert abs(dh_gap) < 0.1                      # the Debye term itself is 3.5

# ---- test: decay of charge correlations
charge_rate = 0.25 * u * (float(mathieu_b(2, Q)) - a0)
field_psi = m * psi
shifted = matrix - top * np.eye(len(m))
corr = [field_psi @ expm(x * shifted) @ field_psi for x in (4.0, 4.5)]
assert abs(math.log(corr[0] / corr[1]) / 0.5 - charge_rate) < 1e-5
kappa = math.sqrt(2 * u * n)

# ---- test: fractional wall charge lowers the force, integer charge does not
half_charge = top_state(u, z, 0.5)[0]
assert half_charge < bF
assert abs(top_state(u, z, 1.0)[0] - bF) < 1e-9

# ---- field of a point ion on the axis of a dielectric cylinder
log_k = np.linspace(math.log(1e-8), math.log(30.0), 40001)
k = np.exp(log_k)                             # units of 1/radius


def image_energy(x, wall):
    """Wall contribution to the on-axis pair energy, in kT."""
    coefficient = ((eps_water - wall) * k0(k) * k1(k)
                   / (eps_water * i1(k) * k0(k) + wall * i0(k) * k1(k)))
    values = coefficient * np.cos(k * x / radius) * k
    return 2 * l_b / (math.pi * radius) * np.trapezoid(values, log_k) \
        if hasattr(np, "trapezoid") else \
        2 * l_b / (math.pi * radius) * np.trapz(values, log_k)


def axis_energy(x, wall=eps_wall):
    return l_b / x + image_energy(x, wall)


# nearly no leakage: the force between two ions must be that of two sheets
assert abs((axis_energy(3.0, 1e-4) - axis_energy(4.0, 1e-4)) / u - 1) < 0.01


def leak_integrand(t):
    q = math.exp(t)
    ratio = k1e(q * radius) / k0e(q * radius)
    return q / (q**2 + 2 * eps_wall * q * ratio / (eps_water * radius))


xi = 2 / math.pi * quad(leak_integrand, math.log(1e-9), math.log(1e5), limit=400)[0]
leaky_ratio = [axis_energy(x) / (u * xi * math.exp(-x / xi))
               for x in (2.0, 3.0, 5.0)]
# one exponential cannot follow the slow tail of the true potential exactly
assert all(abs(r - 1) < 0.25 for r in leaky_ratio)

# ---- test: leaky operator against its second virial coefficient and its limit
vu, vxi, vz = 1.0, 2.0, 0.01
zeta = vz * math.exp(-vu * vxi / 2)
virial = 4 * quad(lambda x: math.cosh(vu * vxi * math.exp(-x / vxi)) - 1, 0, 60)[0]
even_part = (force_leaky(vu, vz, vxi) + force_leaky(vu, -vz, vxi)
             - 2 * force_leaky(vu, 0.0, vxi)) / (2 * zeta**2)
assert abs(even_part / virial - 1) < 3e-3
assert 0 < force_leaky(u, z, 400.0, 20001) - bF < 1 / 800

# ---- sizes of the neglected effects
bF_leaky = force_leaky(u, z, xi)
self_image = image_energy(0.0, eps_wall)
x_pair = np.linspace(core, 3.0, 101)
pair_cost = np.array([self_image - axis_energy(x) for x in x_pair])
boltz = np.exp(-pair_cost)
true_weight = np.sum((boltz[1:] + boltz[:-1]) / 2) * (x_pair[1] - x_pair[0])
sheet_weight = (1 - math.exp(-3.0 * u)) / u
packing = n * math.pi * core**3 / 6 / area
eps_low = 60.0
bF_low = force_mathieu(u * eps_water / eps_low, z)
wall_line = 1e-2 / sc.e * 1e-18 * 2 * math.pi * radius   # 1 uC/cm2 = 0.01 C/m2

to_MPa = kT / (area * 1e-27) * 1e-6
to_eV = kT / sc.e / area

print(f"temperature {temperature:.0f} K, pore radius {radius:.1f} nm")
print(f"permittivity water {eps_water:.0f}, polymer {eps_wall:.0f}")
print(f"reservoir activity {activity:.2f} mol/L")
print(f"pore cross-section A = {area:.4f} nm^2")
print(f"Bjerrum length = {l_b:.4f} nm")
print(f"u = {u:.4f} 1/nm")
print(f"z = {z:.4f} 1/nm")
print(f"Q = 4z/u = {Q:.4f}")
print(f"a_0(Q) = {a0:.5f}")
print(f"beta F exact = {bF:.5f} 1/nm")
print(f"beta F from Laplace pole = {pole:.5f} 1/nm")
print(f"total density n = {n:.5f} 1/nm")
print(f"beta F / n = {bF / n:.4f}")
print(f"PRESSURE exact = {bF * to_MPa:.4f} MPa = {bF * to_eV:.6f} eV/nm^3")
print(f"pressure of ideal gas at same z = {2 * z * to_MPa:.4f} MPa")
print(f"pressure of ideal gas at same n = {n * to_MPa:.4f} MPa")
print(f"wall term ln c_0^2 = {math.log(c0_squared):.4f}")
print(f"charge correlation length = {1 / charge_rate:.4f} nm")
print(f"Debye length 1/kappa = {1 / kappa:.4f} nm")
print(f"beta F with half charges on walls = {half_charge:.4f} 1/nm")
print(f"test sum, pair energies up to 6 sheets = {direct:.8f}")
print(f"test sum, transfer operator = {operator:.8f}")
print(f"test sum, bound on omitted terms = {omitted:.1e}")
print("activity mol/L | z/u | n | beta F exact | Debye-Hueckel | leaky (1/nm)")
dh_values = []
for act in (0.1, 0.5, 1.0):
    zz = line_fugacity(act)
    nn = density(u, zz)
    dh_values.append(nn - math.sqrt(2 * u * nn) / 4)
    print(f"  {act:.1f} | {zz / u:.4f} | {nn:.4f} | {force_mathieu(u, zz):.4f}"
          f" | {dh_values[-1]:.4f} | {force_leaky(u, zz, xi):.4f}")
assert dh_values[0] < 0 < force_mathieu(u, line_fugacity(0.1))
print("neglected effects at the main activity:")
print(f"leakage length xi = {xi:.3f} nm")
print(f"cost of a lone leaky sheet u xi/2 = {u * xi / 2:.3f} kT")
print("true / leaky pair energy at 2, 3, 5 nm = "
      + ", ".join(f"{r:.3f}" for r in leaky_ratio))
print(f"pressure with single-exponential leakage = {bF_leaky * to_MPa:.4f} MPa"
      f" ({100 * (bF_leaky / bF - 1):+.1f} %)")
for x in (0.5, 1.0, 2.0):
    print(f"pair cost at {x:.1f} nm: on-axis ions "
          f"{self_image - axis_energy(x):+.3f} kT, sheets {u * x:+.3f} kT")
print(f"ion contact distance = {core:.1f} nm")
print(f"pair weight within 3 nm, on-axis ions with leakage / sheets without = {true_weight / sheet_weight:.3f}")
print(f"ion packing fraction = {packing:.4f}")
print(f"excluded-volume pressure, bulk value 4 eta n / (beta F) = "
      f"{100 * 4 * packing * n / bF:.1f} %")
print(f"pressure at same z with water permittivity {eps_low:.0f} = {bF_low * to_MPa:.4f} MPa"
      f" ({100 * (bF_low / bF - 1):+.1f} %)")
print(f"line charge of a 1 uC/cm2 wall = {wall_line:.4f} e/nm")
print("all good")
```

Running it gives:

```
temperature 300 K, pore radius 1.0 nm
permittivity water 78, polymer 3
reservoir activity 0.50 mol/L
pore cross-section A = 3.1416 nm^2
Bjerrum length = 0.7141 nm
u = 1.4282 1/nm
z = 0.9460 1/nm
Q = 4z/u = 2.6493
a_0(Q) = -2.35281
beta F exact = 0.84008 1/nm
beta F from Laplace pole = 0.84008 1/nm
total density n = 1.27608 1/nm
beta F / n = 0.6583
PRESSURE exact = 1.1076 MPa = 0.006913 eV/nm^3
pressure of ideal gas at same z = 2.4943 MPa
pressure of ideal gas at same n = 1.6824 MPa
wall term ln c_0^2 = -0.3384
charge correlation length = 0.4842 nm
Debye length 1/kappa = 0.5238 nm
beta F with half charges on walls = 0.8162 1/nm
test sum, pair energies up to 6 sheets = 1.10581590
test sum, transfer operator = 1.10581621
test sum, bound on omitted terms = 1.1e-06
activity mol/L | z/u | n | beta F exact | Debye-Hueckel | leaky (1/nm)
  0.1 | 0.1325 | 0.0946 | 0.0487 | -0.0353 | 0.0609
  0.5 | 0.6623 | 1.2761 | 0.8401 | 0.7988 | 0.9077
  1.0 | 1.3247 | 2.9528 | 2.2366 | 2.2267 | 2.3156
neglected effects at the main activity:
leakage length xi = 6.046 nm
cost of a lone leaky sheet u xi/2 = 4.318 kT
true / leaky pair energy at 2, 3, 5 nm = 1.042, 1.073, 1.162
pressure with single-exponential leakage = 1.1968 MPa (+8.1 %)
pair cost at 0.5 nm: on-axis ions -1.331 kT, sheets +0.714 kT
pair cost at 1.0 nm: on-axis ions -0.362 kT, sheets +1.428 kT
pair cost at 2.0 nm: on-axis ions +0.698 kT, sheets +2.856 kT
ion contact distance = 0.5 nm
pair weight within 3 nm, on-axis ions with leakage / sheets without = 3.360
ion packing fraction = 0.0266
excluded-volume pressure, bulk value 4 eta n / (beta F) = 16.2 %
pressure at same z with water permittivity 60 = 0.9550 MPa (-13.8 %)
line charge of a 1 uC/cm2 wall = 0.3922 e/nm
all good
```
